# Extrapolation Error of Varshni Fits to Single-Einstein-Mode Gap Data above 100 K: verification in Python

```python
# Result under test: a Varshni fit V(T) = E0 - alpha*T^2/(T+beta) to data from
# one Einstein mode, E(T) = E(0) - 2*a*n(T), n = 1/(exp(Theta/T)-1), taken only
# above 100 K, extrapolates to a gap that is too large. The error E0 - E(0)
# tends to a*(1-1/sqrt(3)) for windows far above Theta.
# a: zero-point gap lowering (meV); Theta: phonon energy / k (K);
# alpha (meV/K), beta (K), E0 (meV): fit parameters. Energies are in meV.
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.optimize import brentq, least_squares

KB = 1e3 * k_joule / charge


def occupation(T, theta):
    return 1.0 / np.expm1(theta / T)


def einstein_gap(T, gap0, a, theta):
    return gap0 - 2 * a * occupation(T, theta)


def varshni_fit(T, y):
    """Least squares with beta > 0; None if no interior minimum exists."""
    def project(beta):
        h = T**2 / (T + beta)
        hc = h - h.mean()
        alpha = -(hc @ (y - y.mean())) / (hc @ hc)
        e0 = y.mean() + alpha * h.mean()
        return e0, alpha, y - e0 + alpha * h

    def condition(beta):
        _, alpha, res = project(beta)
        return alpha * (res @ (T**2 / (T + beta)**2))

    grid = np.geomspace(0.5, 1e4, 60)
    val = np.array([condition(b) for b in grid])
    change = np.where(val[:-1] * val[1:] < 0)[0]
    if len(change) == 0:
        return None
    assert len(change) == 1 and val[change[0]] > 0  # one stationary minimum
    i = change[0]
    beta = brentq(condition, grid[i], grid[i + 1], xtol=1e-10)
    e0, alpha, res = project(beta)
    return e0, alpha, beta, res


def local_match(x):
    """beta/T and error/a when value, slope and curvature match at Theta/T=x."""
    w = x / np.tanh(x / 2) - 2
    b = (3 * w + np.sqrt(w * w + 8 * w)) / (4 * (1 - w))
    n = 1 / np.expm1(x)
    return b, 2 * n * (x * (n + 1) * (1 + b) / (1 + 2 * b) - 1)


# Rough typical values for the optical gap of monolayer WSe2
gap0, phonon, a = 1700.0, 15.0, 30.0
theta = phonon / KB
T = np.arange(100.0, 301.0, 10.0)
y = einstein_gap(T, gap0, a, theta)

# Occupation law from an explicit sum over oscillator levels
v = np.arange(400)
for temp in (100.0, 300.0):
    weight = np.exp(-v * theta / temp)
    mean = ((2 * v + 1) @ weight) / weight.sum()
    assert abs(mean - 1 - 2 * occupation(temp, theta)) < 1e-10

# Main fit, checked by a general three-parameter optimizer
e0, alpha, beta, res = varshni_fit(T, y)
bias = e0 - gap0
general = least_squares(
    lambda p: p[0] - p[1] * T**2 / (T + p[2]) - y, [y[0], 0.3, 150.0],
    method="lm", x_scale=[10.0, 0.1, 100.0],
    ftol=1e-13, xtol=1e-13, gtol=1e-13, max_nfev=5000)
assert abs(general.x[0] - e0) < 1e-3
assert abs(general.x[2] - beta) < 1e-2
rms = np.sqrt(np.mean(res**2))
assert bias > 20 * np.max(np.abs(res))  # good residuals hide the error

# Scaling with a and with the temperature unit; E(0) drops out
scaled = varshni_fit(1.7 * T, einstein_gap(1.7 * T, 500.0, 2 * a, 1.7 * theta))
assert abs((scaled[0] - 500.0) / (2 * a) - bias / a) < 1e-6

# Local formula against fits in shrinking windows centred at T = Theta
def narrow_fit(center, half_width):
    t = center * np.linspace(1 - half_width, 1 + half_width, 41)
    return varshni_fit(t, einstein_gap(t, 0.0, a, theta))

wide, narrow = narrow_fit(theta, 0.10), narrow_fit(theta, 0.05)
limit_narrow = (4 * narrow[0] - wide[0]) / (3 * a)
beta_narrow = (4 * narrow[2] - wide[2]) / (3 * theta)
b_one, bias_one = local_match(1.0)
assert abs(limit_narrow - bias_one) < 1e-3
assert abs(beta_narrow - b_one) < 2e-3
b_mid, bias_mid = local_match(theta / 200.0)
assert abs(bias_mid * a / bias - 1) < 0.15

# Existence threshold for a positive beta
x_limit = brentq(lambda x: x / np.tanh(x / 2) - 3, 1.0, 4.0)
T_limit = theta / x_limit
assert narrow_fit(1.1 * T_limit, 0.05) is not None
assert narrow_fit(0.9 * T_limit, 0.05) is None

# High-temperature limit: windows from L*Theta to 3*L*Theta
high_limit = 1 - 1 / np.sqrt(3)
high = []
for L in (10, 20, 40):
    t = theta * np.linspace(L, 3 * L, 81)
    f = varshni_fit(t, einstein_gap(t, 0.0, a, theta))
    high.append((L, f[0] / a, f[2] / theta))
assert abs(2 * high[2][1] - high[1][1] - high_limit) < 2e-3
assert abs(2 * high[2][2] - high[1][2] - 1 / np.sqrt(12)) < 2e-3
assert abs(high[2][1] - high_limit) < abs(high[0][1] - high_limit) / 3

# Dependence on the lower edge of the window
edges = []
for start in (10, 50, 100, 150, 200):
    t = np.arange(float(start), 301.0, 10.0)
    f = varshni_fit(t, einstein_gap(t, gap0, a, theta))
    edges.append((start, f[0] - gap0))
assert edges[0][1] > 0
assert all(p[1] < q[1] for p, q in zip(edges, edges[1:]))

# Dependence on phonon energy; a stiff mode leaves no finite positive beta
modes = []
for energy in (10, 15, 20, 25, 30):
    f = varshni_fit(T, einstein_gap(T, gap0, a, energy / KB))
    modes.append((energy, (f[0] - gap0) / a, f[2]))
assert varshni_fit(T, einstein_gap(T, gap0, a, 60 / KB)) is None

# Random error: linear covariance against repeated noisy fits
sigma = 0.1
J = np.column_stack([np.ones_like(T), -T**2 / (T + beta),
                     alpha * T**2 / (T + beta)**2])
_, R = np.linalg.qr(J)
R_inv = np.linalg.inv(R)
std_e0 = sigma * np.linalg.norm(R_inv[0])
rng = np.random.default_rng(7)
sample = np.array([varshni_fit(T, y + sigma * rng.normal(size=len(T)))[0]
                   for _ in range(400)])
assert abs(sample.std(ddof=1) / std_e0 - 1) < 0.15

# Neglected effect 1: two modes, same total a and same high-T slope
y_two = (gap0 - 2 * 10 * occupation(T, 10 / KB)
         - 2 * 20 * occupation(T, 20 / KB))
bias_two = varshni_fit(T, y_two)[0] - gap0

# Neglected effect 2: strain from an adhering substrate that expands less
mismatch, gauge, strain_phonon = 5e-6, 100.0, 25.0
strain_slope = mismatch * 100 * gauge
strain_theta = strain_phonon / KB
shift_strain = strain_slope * strain_theta * occupation(T, strain_theta)
bias_strain = varshni_fit(T, y + shift_strain)[0] - gap0

# Neglected effect 3: thermalized luminescence from a Gaussian absorption line
line_std = 5.0
shift_pl = -line_std**2 / (KB * T)
energy_grid = np.linspace(-20, 20, 40001)
log_emission = -energy_grid**2 / (2 * line_std**2) - energy_grid / (KB * T[0])
assert abs(energy_grid[np.argmax(log_emission)] - shift_pl[0]) < 2e-3
bias_pl = varshni_fit(T, y + shift_pl)[0] - gap0

print(f"True zero-temperature gap: {gap0/1e3:.4f} eV")
print(f"Phonon energy: {phonon:.1f} meV; Theta: {theta:.2f} K")
print(f"Zero-point lowering a: {a:.1f} meV")
print(f"Data: {T[0]:.0f} to {T[-1]:.0f} K, {len(T)} points")
for temp in (100, 200, 300):
    value = einstein_gap(float(temp), gap0, a, theta)
    print(f"Gap at {temp} K: {value:.3f} meV")
print(f"Fitted E0: {e0:.3f} meV = {e0/1e3:.5f} eV")
print(f"Fitted alpha: {alpha:.5f} meV/K; beta: {beta:.2f} K")
print(f"True high-T slope magnitude 2a/Theta: {2*a/theta:.5f} meV/K")
print(f"Extrapolation error: {bias:.3f} meV; divided by a: {bias/a:.4f}")
print(f"Fit residual rms: {rms:.4f} meV")
print(f"Largest fit residual: {np.max(np.abs(res)):.4f} meV")
print(f"Local match at 200 K: beta {200*b_mid:.2f} K")
print(f"Local match at 200 K: error {a*bias_mid:.3f} meV")
print(f"Local match at T=Theta: error/a {bias_one:.5f}")
print(f"Narrow-window fits at T=Theta: error/a {limit_narrow:.5f}")
print(f"Threshold Theta/T: {x_limit:.4f}; here T = {T_limit:.2f} K")
print(f"High-T limit: error/a {high_limit:.5f}, {a*high_limit:.3f} meV")
print(f"High-T limit: beta/Theta {1/np.sqrt(12):.5f}")
for L, err, ratio in high:
    print(f"Window {L} to {3*L} Theta: error/a {err:.5f}, "
          f"beta/Theta {ratio:.5f}")
for start, err in edges:
    print(f"Window {start} to 300 K: error {err:.3f} meV")
for energy, err, b in modes:
    print(f"Phonon {energy} meV, 100-300 K: error/a {err:.4f}, "
          f"beta {b:.1f} K")
print("Phonon 60 meV, 100-300 K: no minimum at finite positive beta")
print(f"Peak-reading noise: {sigma:.2f} meV per point")
print(f"Standard error of E0, linear theory: {std_e0:.3f} meV")
print(f"Standard deviation of E0, 400 fits: {sample.std(ddof=1):.3f} meV")
print(f"Noise making standard error equal bias (linear): "
      f"{sigma*bias/std_e0:.3f} meV")
print(f"Two modes, 10 and 20 meV: error {bias_two:.3f} meV")
print(f"Strain inputs: mismatch {mismatch:.1e} 1/K, {gauge:.0f} meV/%, "
      f"mode {strain_phonon:.0f} meV")
print(f"Strain shift at 300 K: {shift_strain[-1]:.3f} meV")
print(f"With substrate strain: error {bias_strain:.3f} meV")
print(f"Absorption line standard deviation: {line_std:.1f} meV")
print(f"Luminescence shift at 100 K: {shift_pl[0]:.3f} meV")
print(f"Luminescence shift at 300 K: {shift_pl[-1]:.3f} meV")
print(f"With luminescence shift: error {bias_pl:.3f} meV")
print("ALL CHECKS PASSED")
```

Printed output:

```
True zero-temperature gap: 1.7000 eV
Phonon energy: 15.0 meV; Theta: 174.07 K
Zero-point lowering a: 30.0 meV
Data: 100 to 300 K, 21 points
Gap at 100 K: 1687.237 meV
Gap at 200 K: 1656.764 meV
Gap at 300 K: 1623.707 meV
Fitted E0: 1706.343 meV = 1.70634 eV
Fitted alpha: 0.35539 meV/K; beta: 86.83 K
True high-T slope magnitude 2a/Theta: 0.34469 meV/K
Extrapolation error: 6.343 meV; divided by a: 0.2114
Fit residual rms: 0.0332 meV
Largest fit residual: 0.0836 meV
Local match at 200 K: beta 78.86 K
Local match at 200 K: error 7.237 meV
Local match at T=Theta: error/a 0.22029
Narrow-window fits at T=Theta: error/a 0.22029
Threshold Theta/T: 2.5757; here T = 67.58 K
High-T limit: error/a 0.42265, 12.679 meV
High-T limit: beta/Theta 0.28868
Window 10 to 30 Theta: error/a 0.40761, beta/Theta 0.29645
Window 20 to 60 Theta: error/a 0.41509, beta/Theta 0.29252
Window 40 to 120 Theta: error/a 0.41886, beta/Theta 0.29059
Window 10 to 300 K: error 2.074 meV
Window 50 to 300 K: error 4.393 meV
Window 100 to 300 K: error 6.343 meV
Window 150 to 300 K: error 7.388 meV
Window 200 to 300 K: error 8.036 meV
Phonon 10 meV, 100-300 K: error/a 0.2692, beta 47.2 K
Phonon 15 meV, 100-300 K: error/a 0.2114, beta 86.8 K
Phonon 20 meV, 100-300 K: error/a 0.1650, beta 146.5 K
Phonon 25 meV, 100-300 K: error/a 0.1282, beta 243.4 K
Phonon 30 meV, 100-300 K: error/a 0.0995, beta 421.1 K
Phonon 60 meV, 100-300 K: no minimum at finite positive beta
Peak-reading noise: 0.10 meV per point
Standard error of E0, linear theory: 0.323 meV
Standard deviation of E0, 400 fits: 0.314 meV
Noise making standard error equal bias (linear): 1.966 meV
Two modes, 10 and 20 meV: error 5.202 meV
Strain inputs: mismatch 5.0e-06 1/K, 100 meV/%, mode 25 meV
Strain shift at 300 K: 8.898 meV
With substrate strain: error 5.891 meV
Absorption line standard deviation: 5.0 meV
Luminescence shift at 100 K: -2.901 meV
Luminescence shift at 300 K: -0.967 meV
With luminescence shift: error 1.186 meV
ALL CHECKS PASSED
```
